**Scalar relativity in SnH4 → SnH2 + H2**

The program computes $D=E(\mathrm{SnH_2})+E(\mathrm{H_2})-E(\mathrm{SnH_4})$ at the all-electron Hartree-Fock level with a nonrelativistic (NR) and a spin-free X2C (SR) one-electron Hamiltonian. After relaxation the output gives $D=1.27$ eV (NR) and $0.95$ eV (SR), a shift of $-0.32$ eV towards divalent tin. The program asserts that the shift is negative, also with second-order valence correlation, and that it changes by less than 20% between two basis sets. It compares the 1s level and the 2p splitting of Sn⁴⁹⁺ with the Dirac formula, and the low X2C levels with a separate implementation. Further assertions compare density-fitted reaction energies with explicit integrals, a predicted energy minimum with a recomputed one, and the second-order spin-orbit energy with a two-component diagonalization. Relativity in the tin s channel alone shifts $D$ by $-0.64$ eV and in the p channel alone by $+0.33$ eV; the program asserts that the s effect is negative and the larger in size. The zero-point and entropy terms are printed as rough estimates of neglected effects and are not tested.

## Program and output

```python
# Result under test: for SnH4 -> SnH2 + H2 the Hartree-Fock reaction energy
#   D = E(SnH2) + E(H2) - E(SnH4)
# is lower with a scalar-relativistic (SR) than with a nonrelativistic (NR)
# all-electron Hamiltonian, so relativity favours divalent tin.
# SR = spin-free exact two-component one-electron operator (X2C).
# Rydberg units: T = p^2, c = 2/alpha, W = p.Vp; S = overlap matrix.
# X maps large to small components, R restores the ordinary metric.
# PySCF works in Hartree; values are converted where it is called.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, solve
from pyscf import gto, scf, mp, lib
from pyscf.data.elements import MASSES

lib.num_threads(1)
RY_EV = const.value('Rydberg constant times hc in eV')
BOHR_NM = const.value('Bohr radius') * 1e9
C_RY = 2 / const.alpha
Z_SN = 50
HAMS = ('NR', 'SR')


def even(l, first, ratio, count):
    return [[l, [first * ratio**k, 1.0]] for k in range(count)]


BASIS = {
    'small': {
        'Sn': even(0, .035, 2.7, 16) + even(1, .035, 2.7, 12)
        + even(2, .11, 2.7, 8),
        'H': even(0, .12, 4.0, 4) + even(1, .8, 1.0, 1)},
    'large': {
        'Sn': even(0, .03, 2.4, 20) + even(1, .03, 2.4, 15)
        + even(2, .08, 2.4, 10) + even(3, .4, 1.0, 1),
        'H': even(0, .1, 3.3, 5) + even(1, .4, 3.2, 2)}}
FIT = {
    'Sn': even(0, .06, 2.2, 20) + even(1, .08, 2.2, 16)
    + even(2, .1, 2.2, 14) + even(3, .15, 2.2, 12) + even(4, .2, 2.2, 10),
    'H': even(0, .2, 2.2, 7) + even(1, .35, 2.2, 4) + even(2, .5, 2.2, 3)}


def power(matrix, exponent):
    val, vec = eigh(matrix)
    return (vec * val**exponent) @ vec.T


def x2c(T, V, W, S, c):
    """Spin-free X2C operator and the product X R."""
    n = len(S)
    zero = np.zeros_like(S)
    dirac = np.block([[V, T], [T, W / c**2 - T]])
    metric = np.block([[S, zero], [zero, T / c**2]])
    vec = eigh(dirac, metric)[1][:, n:]
    X = solve(vec[:n].T, vec[n:].T).T
    folded = V + T @ X + X.T @ T - X.T @ T @ X + X.T @ W @ X / c**2
    new_metric = S + X.T @ T @ X / c**2
    s_half, s_inv = power(S, .5), power(S, -.5)
    R = s_inv @ power(s_inv @ new_metric @ s_inv, -.5) @ s_half
    h = R.T @ folded @ R
    return (h + h.T) / 2, X @ R


def one_electron(mol):
    T = 2 * mol.intor('int1e_kin')
    V = 2 * mol.intor('int1e_nuc')
    W = 2 * mol.intor('int1e_pnucp')
    return T, V, W, mol.intor('int1e_ovlp')


def make_mol(atoms, size, charge=0):
    basis = {s: BASIS[size][s] for s in {a[0] for a in atoms}}
    return gto.M(atom=atoms, unit='Bohr', basis=basis, charge=charge,
                 verbose=0)


def hartree_fock(mf, h, dm0=None):
    mf.get_hcore = lambda *args: h / 2
    mf.kernel(dm0=dm0)
    assert mf.converged
    return {'E': 2 * mf.e_tot, 'dm': np.array(mf.make_rdm1()),
            'C': np.array(mf.mo_coeff), 'eps': 2 * np.array(mf.mo_energy)}


def run(atoms, size, charge=0, guess=None, hams=HAMS):
    mol = make_mol(atoms, size, charge)
    T, V, W, S = one_electron(mol)
    h_sr, XR = x2c(T, V, W, S, C_RY)
    fit = {s: FIT[s] for s in {a[0] for a in atoms}}
    mf = scf.RHF(mol).density_fit(auxbasis=fit)
    mf.conv_tol = 1e-8
    calc = {'mol': mol, 'mf': mf, 'S': S, 'XR': XR,
            'h': {'NR': T + V, 'SR': h_sr}}
    dm = None
    for ham in hams:
        start = guess[ham]['dm'] if guess else dm
        calc[ham] = hartree_fock(mf, calc['h'][ham], start)
        dm = calc[ham]['dm']
    return calc


def shape(kind, r_nm, angle=None):
    r = r_nm / BOHR_NM
    if kind == 'H2':
        return [('H', (0, 0, 0)), ('H', (0, 0, r))]
    if kind == 'SnH2':
        y, z = r * np.sin(angle / 2), r * np.cos(angle / 2)
        ligands = [(0, y, z), (0, -y, z)]
    else:
        q = r / np.sqrt(3)
        ligands = [(q, q, q), (q, -q, -q), (-q, q, -q), (-q, -q, q)]
    return [('Sn', (0, 0, 0))] + [('H', xyz) for xyz in ligands]


def relax(kind, centre, steps, base):
    """Parabola along each coordinate: minimum, energy gain, curvature."""
    out = {ham: {'gain': 0., 'at': [], 'k': []} for ham in HAMS}
    for n, step in enumerate(steps):
        ends = []
        for sign in (1, -1):
            moved = list(centre)
            moved[n] += sign * step
            ends.append(run(shape(kind, *moved), 'small', guess=base))
        for ham in HAMS:
            up, down, mid = ends[0][ham]['E'], ends[1][ham]['E'], base[ham]['E']
            g = (up - down) / (2 * step)
            k = (up + down - 2 * mid) / step**2
            assert k > 0
            out[ham]['at'].append(centre[n] - g / k)
            out[ham]['gain'] -= g**2 / (2 * k)
            out[ham]['k'].append(k)
    return out


def reaction(values):
    return (values['SnH2'] + values['H2'] - values['SnH4']) * RY_EV


def explicit_energy(calc):
    """HF energies from four-index integrals with the fitted densities."""
    dms = np.array([calc[ham]['dm'] for ham in HAMS])
    J, K = scf.hf.get_jk(calc['mol'], dms, hermi=1)
    result = {}
    for n, ham in enumerate(HAMS):
        field = calc['h'][ham] / 2 + J[n] / 2 - K[n] / 4
        result[ham] = 2 * (np.sum(field * dms[n]) + calc['mol'].energy_nuc())
    return result


def spin_orbit_matrices(mol, XR, C):
    with mol.with_rinv_origin(mol.atom_coord(0)):
        G = mol.intor('int1e_prinvxp', comp=3)
    B = XR @ C
    return np.array([B.T @ (-2 * Z_SN * g / C_RY**2) @ B for g in G])


def spin_orbit_energy(calc):
    eps = calc['SR']['eps']
    nocc = calc['mol'].nelectron // 2
    M = spin_orbit_matrices(calc['mol'], calc['XR'], calc['SR']['C'])
    gap = eps[nocc:, None] - eps[None, :nocc]
    return -2 * np.sum(M[:, nocc:, :nocc]**2 / gap), M


def correlation(calc, ham, frozen):
    """Closed-shell second-order energy of the valence electrons."""
    L = lib.unpack_tril(np.vstack(list(calc['mf'].with_df.loop())))
    nocc = calc['mol'].nelectron // 2
    C, eps = calc[ham]['C'], calc[ham]['eps']
    Lia = np.einsum('Lpq,pi,qa->Lia', L, C[:, frozen:nocc], C[:, nocc:],
                    optimize=True)
    g = 2 * np.tensordot(Lia, Lia, axes=(0, 0))
    ov = eps[frozen:nocc, None] - eps[None, nocc:]
    gap = ov[:, :, None, None] + ov[None, None, :, :]
    return np.sum(g * (2 * g - g.transpose(0, 3, 2, 1)) / gap)


# --- one-electron tin ion against the Dirac formula ---
ion = make_mol([('Sn', (0, 0, 0))], 'large')
T, V, W, S = one_electron(ion)
e_nr = eigh(T + V, S, eigvals_only=True)[0]
for factor in (1, 10):
    c = factor * C_RY
    level = eigh(x2c(T, V, W, S, c)[0], S, eigvals_only=True)[0]
    dirac = c**2 / 2 * (np.sqrt(1 - (2 * Z_SN / c)**2) - 1)
    assert abs((level - e_nr) / (dirac + Z_SN**2) - 1) < .02
    if factor == 1:
        ion_level, ion_dirac = level, dirac
h_ion, XR_ion = x2c(T, V, W, S, C_RY)
e_ion, C_ion = eigh(h_ion, S)
h_other = 2 * scf.RHF(ion).sfx2c1e().get_hcore()
e_other = eigh(h_other, S, eigvals_only=True)
assert np.allclose(e_ion[:20], e_other[:20], atol=1e-3)
M_ion = spin_orbit_matrices(ion, XR_ion, C_ion[:, 2:5])
split = 3 * np.max(np.abs(np.linalg.eigvalsh(1j * M_ion[2])))
gamma = np.sqrt(1 - (2 * Z_SN / C_RY)**2)
split_dirac = C_RY**2 / 2 * (np.sqrt(1 - (Z_SN / C_RY)**2)
                             - np.sqrt((1 + gamma) / 2))
# First-order splitting omits second-order terms of relative size (Z alpha)^2.
assert abs(split / split_dirac - 1) < .10

# --- reference structures, small basis, and relaxation ---
CENTRE = {'SnH4': (.172,), 'SnH2': (.177, np.radians(93)), 'H2': (.0735,)}
STEP = {'SnH4': (.003,), 'SnH2': (.003, np.radians(4)), 'H2': (.001,)}
KINDS = tuple(CENTRE)
small = {k: run(shape(k, *CENTRE[k]), 'small') for k in KINDS}
relaxed = {k: relax(k, CENTRE[k], STEP[k], small[k]) for k in KINDS}
check = run(shape('SnH2', *relaxed['SnH2']['NR']['at']), 'small',
            guess=small['SnH2'], hams=('NR',))
predicted = small['SnH2']['NR']['E'] + relaxed['SnH2']['NR']['gain']
relax_error = (check['NR']['E'] - predicted) * RY_EV
assert abs(relax_error) < .003

# --- large basis, convergence and density-fitting error ---
large = {k: run(shape(k, *CENTRE[k]), 'large') for k in KINDS}
explicit = {k: explicit_energy(small[k]) for k in KINDS}
D_small, D_large, D_explicit, D_final, gain = {}, {}, {}, {}, {}
for ham in HAMS:
    D_small[ham] = reaction({k: small[k][ham]['E'] for k in KINDS})
    D_large[ham] = reaction({k: large[k][ham]['E'] for k in KINDS})
    D_explicit[ham] = reaction({k: explicit[k][ham] for k in KINDS})
    gain[ham] = reaction({k: relaxed[k][ham]['gain'] for k in KINDS})
    D_final[ham] = D_large[ham] + gain[ham]
    assert abs(D_small[ham] - D_explicit[ham]) < .02
shift_small = D_small['SR'] - D_small['NR']
shift_large = D_large['SR'] - D_large['NR']
shift_explicit = D_explicit['SR'] - D_explicit['NR']
shift_final = D_final['SR'] - D_final['NR']
assert abs(shift_small - shift_explicit) < .005
assert abs(shift_large - shift_small) < .2 * abs(shift_large)
assert shift_large < 0 and shift_final < 0 and shift_explicit < 0

# --- cause: tin ions, then relativity in one angular channel only ---
ion2 = run([('Sn', (0, 0, 0))], 'small', charge=2)
ion4 = run([('Sn', (0, 0, 0))], 'small', charge=4)
e5s, e5p, radius, pair = {}, {}, {}, {}
r2 = ion2['mol'].intor('int1e_r2')
for ham in HAMS:
    e5s[ham] = ion2[ham]['eps'][23] * RY_EV
    e5p[ham] = ion2[ham]['eps'][24] * RY_EV
    orb = ion2[ham]['C'][:, 23]
    radius[ham] = np.sqrt(orb @ r2 @ orb) * BOHR_NM
    pair[ham] = (ion4[ham]['E'] - ion2[ham]['E']) * RY_EV
assert e5s['SR'] < e5s['NR'] and radius['SR'] < radius['NR']
assert abs(e5s['SR'] - e5s['NR']) > abs(e5p['SR'] - e5p['NR'])
assert pair['SR'] > pair['NR']
channel = {}
for name, block in (('s', slice(0, 16)), ('p', slice(16, 52))):
    change = {}
    for k in ('SnH4', 'SnH2'):
        calc = small[k]
        S, h = calc['S'], calc['h']
        P = solve(S[block, block], S[block, :])
        delta = (h['SR'] - h['NR'])[block, block]
        part = hartree_fock(calc['mf'], h['NR'] + P.T @ delta @ P,
                            calc['NR']['dm'])
        change[k] = part['E'] - calc['NR']['E']
    channel[name] = (change['SnH2'] - change['SnH4']) * RY_EV
assert channel['s'] < 0 and abs(channel['s']) > abs(channel['p'])

# --- neglected effects: correlation and spin-orbit coupling ---
corr = {}
for ham in HAMS:
    corr[ham] = reaction({k: correlation(large[k], ham, 0 if k == 'H2' else 23)
                          for k in KINDS})
plain = scf.RHF(large['H2']['mol']).run()
reference = 2 * mp.MP2(plain).run().e_corr
assert abs(correlation(large['H2'], 'NR', 0) - reference) < 2e-4
shift_corr = shift_final + corr['SR'] - corr['NR']
assert shift_corr < 0
so2, M = spin_orbit_energy(small['SnH2'])
so4 = spin_orbit_energy(small['SnH4'])[0]
so_change = (so2 - so4) * RY_EV
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eps = small['SnH2']['SR']['eps']
strength = .1
two_comp = np.kron(np.eye(2), np.diag(eps)).astype(complex)
for k in range(3):
    two_comp += strength * 1j * np.kron(pauli[k], M[k])
nel = small['SnH2']['mol'].nelectron
band = np.sum(np.linalg.eigvalsh(two_comp)[:nel]) - 2 * np.sum(eps[:nel // 2])
assert abs(band / strength**2 / so2 - 1) < .05

# --- neglected effects: rough zero-point energy and translation entropy ---
mass_h = MASSES[1] * const.atomic_mass / const.m_e


def quantum(k_ry, mass):
    return np.sqrt(k_ry / 2 / mass) * 2 * RY_EV


k_sr = {k: relaxed[k]['SR']['k'] for k in KINDS}
w4 = quantum(k_sr['SnH4'][0] * BOHR_NM**2, 4 * mass_h)
w2 = quantum(k_sr['SnH2'][0] * BOHR_NM**2, 2 * mass_h)
wh = quantum(k_sr['H2'][0] * BOHR_NM**2, mass_h / 2)
r_sn = relaxed['SnH2']['SR']['at'][0] / BOHR_NM
wb = quantum(k_sr['SnH2'][1], mass_h * r_sn**2 / 2)
zero_point = (2 * w2 + wb + wh - 4 * w4 - 5 * wb) / 2
temperature, pressure_torr = 450., 760.


def translation_entropy(mass_u):
    kT = const.k * temperature
    density = (2 * np.pi * mass_u * const.atomic_mass * kT / const.h**2)**1.5
    return 2.5 + np.log(density * kT / (pressure_torr * const.torr))


m_sn, m_h = MASSES[50], MASSES[1]
entropy = (translation_entropy(m_sn + 2 * m_h) + translation_entropy(2 * m_h)
           - translation_entropy(m_sn + 4 * m_h))
entropy_term = -const.k * temperature * entropy / const.e

print(f'Sn49+ 1s: X2C {ion_level:.2f}, Dirac {ion_dirac:.2f} Ry')
print(f'Sn49+ 1s nonrelativistic: {e_nr:.2f} Ry')
print(f'Sn49+ 2p splitting: first order {split:.2f}, Dirac {split_dirac:.2f} Ry')
for k in KINDS:
    print(f'{k} reference bond: {CENTRE[k][0]:.4f} nm')
    print(f'{k} basis functions small/large: '
          f'{small[k]["mol"].nao}/{large[k]["mol"].nao}')
    for ham in HAMS:
        print(f'{k} {ham} large basis, reference: {large[k][ham]["E"]:.5f} Ry')
    print(f'{k} relaxed bond NR/SR: {relaxed[k]["NR"]["at"][0]:.5f}/'
          f'{relaxed[k]["SR"]["at"][0]:.5f} nm')
print(f'SnH2 reference angle: {np.degrees(CENTRE["SnH2"][1]):.1f} deg')
print(f'SnH2 relaxed angle NR/SR: '
      f'{np.degrees(relaxed["SnH2"]["NR"]["at"][1]):.2f}/'
      f'{np.degrees(relaxed["SnH2"]["SR"]["at"][1]):.2f} deg')
for ham in HAMS:
    print(f'D {ham} small basis, reference: {D_small[ham]:.4f} eV')
    print(f'D {ham} large basis, reference: {D_large[ham]:.4f} eV')
    print(f'D {ham} relaxation part: {gain[ham]:.4f} eV')
    print(f'D {ham} final: {D_final[ham]:.4f} eV')
    print(f'D {ham} fitting error: {D_small[ham]-D_explicit[ham]:.5f} eV')
print(f'Relativistic shift, small basis: {shift_small:.4f} eV')
print(f'Relativistic shift, large basis: {shift_large:.4f} eV')
print(f'Basis change of the shift: {shift_large-shift_small:.4f} eV')
print(f'Relativistic shift, final: {shift_final:.4f} eV')
print(f'Recomputed minus predicted minimum: {relax_error:.5f} eV')
print(f'Sn2+ 5s level NR/SR: {e5s["NR"]:.3f}/{e5s["SR"]:.3f} eV')
print(f'Sn2+ empty 5p level NR/SR: {e5p["NR"]:.3f}/{e5p["SR"]:.3f} eV')
print(f'Sn2+ 5s rms radius NR/SR: {radius["NR"]:.5f}/{radius["SR"]:.5f} nm')
print(f'5s pair removal NR/SR: {pair["NR"]:.3f}/{pair["SR"]:.3f} eV')
print(f'Shift, relativity in s only: {channel["s"]:.4f} eV')
print(f'Shift, relativity in p only: {channel["p"]:.4f} eV')
print(f'Correlation part of D NR/SR: {corr["NR"]:.4f}/{corr["SR"]:.4f} eV')
print(f'Final shift with correlation: {shift_corr:.4f} eV')
print(f'Spin-orbit change of D, fixed orbitals: {so_change:.4f} eV')
print(f'Rough zero-point change of D: {zero_point:.3f} eV')
print(f'Bake condition: {temperature:.0f} K, {pressure_torr:.0f} Torr')
print(f'Translation entropy term -T dS: {entropy_term:.3f} eV')
print('PASS')
```

Output:

```
Sn49+ 1s: X2C -2588.76, Dirac -2589.25 Ry
Sn49+ 1s nonrelativistic: -2499.96 Ry
Sn49+ 2p splitting: first order 22.08, Dirac 22.70 Ry
SnH4 reference bond: 0.1720 nm
SnH4 basis functions small/large: 120/166
SnH4 NR large basis, reference: -12049.93444 Ry
SnH4 SR large basis, reference: -12350.65444 Ry
SnH4 relaxed bond NR/SR: 0.17284/0.17073 nm
SnH2 reference bond: 0.1770 nm
SnH2 basis functions small/large: 106/144
SnH2 NR large basis, reference: -12047.57761 Ry
SnH2 SR large basis, reference: -12348.32133 Ry
SnH2 relaxed bond NR/SR: 0.17751/0.17651 nm
H2 reference bond: 0.0735 nm
H2 basis functions small/large: 14/22
H2 NR large basis, reference: -2.26383 Ry
H2 SR large basis, reference: -2.26384 Ry
H2 relaxed bond NR/SR: 0.07382/0.07382 nm
SnH2 reference angle: 93.0 deg
SnH2 relaxed angle NR/SR: 92.85/92.34 deg
D NR small basis, reference: 1.2737 eV
D NR large basis, reference: 1.2653 eV
D NR relaxation part: 0.0017 eV
D NR final: 1.2670 eV
D NR fitting error: -0.00118 eV
D SR small basis, reference: 0.9570 eV
D SR large basis, reference: 0.9424 eV
D SR relaxation part: 0.0040 eV
D SR final: 0.9464 eV
D SR fitting error: -0.00093 eV
Relativistic shift, small basis: -0.3167 eV
Relativistic shift, large basis: -0.3230 eV
Basis change of the shift: -0.0063 eV
Relativistic shift, final: -0.3207 eV
Recomputed minus predicted minimum: 0.00006 eV
Sn2+ 5s level NR/SR: -27.659/-28.783 eV
Sn2+ empty 5p level NR/SR: -13.472/-13.484 eV
Sn2+ 5s rms radius NR/SR: 0.13309/0.12845 nm
5s pair removal NR/SR: 65.289/67.812 eV
Shift, relativity in s only: -0.6368 eV
Shift, relativity in p only: 0.3298 eV
Correlation part of D NR/SR: 0.0191/0.0451 eV
Final shift with correlation: -0.2947 eV
Spin-orbit change of D, fixed orbitals: 0.0044 eV
Rough zero-point change of D: -0.202 eV
Bake condition: 450 K, 760 Torr
Translation entropy term -T dS: -0.587 eV
PASS
```
